# Overlapping Fourier Tiles for Large-Mask Lithography Images: test program

```python
# Result under test: an image I = sum_k |phi_k * mask|^2 with kernels phi_k that
# vanish beyond R pixels is reproduced by overlapping circular-FFT tiles when R
# pixels are discarded on every side of each tile.
# Symbols: wavelength, NA, pixel (nm); cutoff = NA/wavelength (1/nm);
# R = kernel half-width (pixels); tile = FFT side; border = discarded pixels.
# Intensity is in units of the clear-field value of the untruncated model.
import numpy as np
from scipy import fft
from scipy.special import j1
from scipy.interpolate import CubicSpline
from scipy.ndimage import gaussian_filter, uniform_filter

wavelength, NA, filling, pixel = 193.0, 0.85, 0.6, 20.0
cutoff = NA / wavelength
R, tile, kept = 32, 128, 12
threshold = 0.3
resist_index, focus_error, blur_nm, edge_strip = 1.7, 50.0, 20.0, 4.0

# Mask: 1 = clear, 0 = dark; first index y, second index x
Y, X = 180, 220
mask = np.zeros((Y, X))
for k in range(8):
    mask[20:160, 20 + 12 * k:26 + 12 * k] = 1
mask[40:70, 130:160] = 1
mask[20:90, 185:191] = 1
mask[100:106, 120:205] = 1
mask[106:160, 199:205] = 1
mask[130:138, 140:148] = 1
mask[130:138, 165:173] = 1


def disc_source(steps):
    """Source frequencies (fy, fx) on a square grid inside the filling disc."""
    g = range(-steps, steps + 1)
    pts = [(i, j) for i in g for j in g if i * i + j * j <= steps * steps]
    return np.array(pts) * filling * cutoff / steps


def cell_kernels(half_y, half_x, source):
    """Tilted Airy amplitude kernels integrated over pixel cells."""
    nodes, weights = np.polynomial.legendre.leggauss(3)
    out = np.zeros((len(source), 2 * half_y + 1, 2 * half_x + 1), complex)
    for ty, wy in zip(nodes, weights):
        y = (np.arange(-half_y, half_y + 1) + ty / 2) * pixel
        for tx, wx in zip(nodes, weights):
            x = (np.arange(-half_x, half_x + 1) + tx / 2) * pixel
            r = np.maximum(np.hypot(y[:, None], x[None, :]), 1e-6)
            h = cutoff * j1(2 * np.pi * cutoff * r) / r
            h *= wy * wx * pixel**2 / 4
            for s, (sy, sx) in enumerate(source):
                py = np.exp(-2j * np.pi * sy * y)[:, None]
                px = np.exp(-2j * np.pi * sx * x)[None, :]
                out[s] += h * py * px
    return out


def intensity(field):
    return field.real**2 + field.imag**2


def kernel_transfer(kernels, shape):
    """Transforms of compact kernels, with their centre moved to index 0."""
    ky, kx = kernels.shape[1:]
    box = np.zeros((len(kernels),) + tuple(shape), complex)
    box[:, :ky, :kx] = kernels
    box = np.roll(box, (-(ky // 2), -(kx // 2)), axis=(1, 2))
    return fft.fft2(box)


def tiled_image(transfer, border, post=None):
    """Stitched image and number of tiles."""
    side = transfer.shape[-1]
    core = side - 2 * border
    ny, nx = -(-Y // core), -(-X // core)
    padded = np.zeros((ny * core + 2 * border, nx * core + 2 * border))
    padded[border:border + Y, border:border + X] = mask
    stitched = np.empty((ny * core, nx * core))
    for a in range(0, ny * core, core):
        for b in range(0, nx * core, core):
            spectrum = fft.fft2(padded[a:a + side, b:b + side])
            part = intensity(fft.ifft2(spectrum * transfer)).sum(axis=0)
            if post is not None:
                part = post(part)
            stitched[a:a + core, b:b + core] = part[border:side - border,
                                                    border:side - border]
    return stitched[:Y, :X], ny * nx


def direct_image(kernels):
    """Explicit real-space sum over every kernel tap, no Fourier transform."""
    half = kernels.shape[1] // 2
    padded = np.pad(mask, half)
    windows = np.lib.stride_tricks.sliding_window_view(
        padded, kernels.shape[1:])
    taps = kernels[:, ::-1, ::-1].reshape(len(kernels), -1).T
    taps = np.ascontiguousarray(np.hstack([taps.real, taps.imag]))
    return np.array([((windows[y].reshape(X, -1) @ taps)**2).sum(axis=1)
                     for y in range(Y)])


def full_image(kernels):
    """Full-field linear convolution on a zero-padded grid, one kernel at a time."""
    shape = (2 * Y, 2 * X)
    spectrum = fft.fft2(mask, shape)
    total = np.zeros((Y, X))
    for kernel in kernels:
        transfer = kernel_transfer(kernel[None], shape)[0]
        total += intensity(fft.ifft2(spectrum * transfer)[:Y, :X])
    return total


def pupil_image(pattern, source, defocus=0.0, vector=False):
    """Image from the pupil sampled on a large periodic frequency grid."""
    shape = (2 * Y, 2 * X)
    fy = fft.fftfreq(shape[0], pixel)[:, None]
    fx = fft.fftfreq(shape[1], pixel)[None, :]
    spectrum = fft.fft2(pattern, shape) * np.sinc(fy * pixel) * np.sinc(fx * pixel)
    total = np.zeros((Y, X))
    for sy, sx in source:
        qy, qx = fy + sy, fx + sx
        q2 = qy**2 + qx**2
        wave = spectrum * (q2 <= cutoff**2)
        if defocus:
            kz = np.sqrt(np.maximum(wavelength**-2 - q2, 0))
            wave = wave * np.exp(2j * np.pi * defocus * kz)
        factors = [1.0]
        if vector:  # unpolarised light: Cartesian field components in resist
            ty, tx = (wavelength * q / resist_index for q in (qy, qx))
            c = np.sqrt(np.maximum(1 - ty**2 - tx**2, 0))
            factors = [(1 - tx**2 / (1 + c)) / np.sqrt(2),
                       (1 - ty**2 / (1 + c)) / np.sqrt(2),
                       tx * ty / (1 + c), tx / np.sqrt(2), ty / np.sqrt(2)]
        for factor in factors:
            total += intensity(fft.ifft2(wave * factor)[:Y, :X])
    return total / len(source)


def printed_width(image, row, centre):
    """Width in nm of the region above threshold around a trench centre."""
    curve = CubicSpline(np.arange(X) * pixel, image[row] - threshold)
    roots = curve.roots(extrapolate=False)
    assert curve(centre * pixel) > 0
    return (roots[roots > centre * pixel].min()
            - roots[roots < centre * pixel].max())


def widths(image):
    return np.array([printed_width(image, 90, 58.5),
                     printed_width(image, 55, 187.5)])


def gap(a, b):
    return np.abs(a - b).max()


# One-dimensional integer illustration of wrap-around
line = np.array([1, 0, 2, 1, 3, 0, 1, 2, 0, 1, 1, 2, 0, 3, 1, 0])
taps = np.array([1, 2, 3, 2, 1])
piece = line[4:12]
linear = np.convolve(line, taps, "same")[4:12]
centred = np.roll(np.pad(taps, (0, 3)), -2)
circular = np.rint(fft.ifft(fft.fft(piece) * fft.fft(centred)).real).astype(int)
assert np.array_equal(linear[2:6], circular[2:6])
assert linear[1] != circular[1] and linear[6] != circular[6]
print("1-D line:", line, " taps:", taps)
print("1-D tile (line entries 4 to 11):", piece)
print("1-D linear result on tile:  ", linear)
print("1-D circular result on tile:", circular)

# Kernels: compare cell integrals with a polar integral over the pupil
source = disc_source(3)
S = len(source)
all_kernels = cell_kernels(Y - 1, X - 1, source)
t, w = np.polynomial.legendre.leggauss(60)
rho = (t + 1) * cutoff / 2
angle = 2 * np.pi * np.arange(200) / 200
qy, qx = np.outer(rho, np.sin(angle)), np.outer(rho, np.cos(angle))
area = np.outer(w * rho * cutoff / 2, np.full(200, 2 * np.pi / 200))
peak = np.abs(all_kernels).max()
kernel_error = 0.0
for s, ny, nx in [(0, 0, 0), (4, 3, -5), (S // 2, 10, 7), (S - 1, -20, 24)]:
    fy, fx = qy - source[s, 0], qx - source[s, 1]
    value = (area * np.sinc(fy * pixel) * np.sinc(fx * pixel) * pixel**2
             * np.exp(2j * np.pi * pixel * (fy * ny + fx * nx))).sum()
    kernel_error = max(kernel_error,
                       abs(value - all_kernels[s, Y - 1 + ny, X - 1 + nx]) / peak)
assert kernel_error < 1e-6  # three-point cell quadrature


def cropped(radius):
    return all_kernels[:, Y - 1 - radius:Y + radius,
                       X - 1 - radius:X + radius] / np.sqrt(S)


# Coherent decomposition of the truncated kernels
abbe = cropped(R)
_, singular, rows = np.linalg.svd(abbe.reshape(S, -1), full_matrices=False)
phi = (singular[:, None] * rows).reshape(abbe.shape)[:kept]
share = (singular[:kept]**2).sum() / (singular**2).sum()
print(f"wavelength {wavelength:.0f} nm, NA {NA}, filling {filling}, "
      f"source points {S}")
print(f"wavelength/NA = {wavelength / NA:.1f} nm; pixel = {pixel:.0f} nm")
print(f"field = {X} x {Y} pixels = {X*pixel/1000:.1f} x {Y*pixel/1000:.1f} um")
print(f"kernel radius R = {R} pixels = {R * pixel:.0f} nm; kept kernels = {kept}")
print(f"kernel cell-integral error / peak = {kernel_error:.1e}")
print(f"kernel energy share kept = {share:.5f}")
print("first four squared singular values / their total:",
      np.round(singular[:4]**2 / (singular**2).sum(), 4))

# Main equality, for two tile sizes
direct = direct_image(phi)
transfer = kernel_transfer(phi, (tile, tile))
stitched, count = tiled_image(transfer, R)
other, other_count = tiled_image(kernel_transfer(phi, (150, 150)), R)
assert gap(stitched, direct) < 1e-12 and gap(other, direct) < 1e-12
print(f"tile {tile}: core {tile - 2*R} pixels, {count} tiles, "
      f"max |stitched - direct| = {gap(stitched, direct):.1e}")
print(f"tile 150: core {150 - 2*R} pixels, {other_count} tiles, "
      f"max |stitched - direct| = {gap(other, direct):.1e}")
print(f"computed pixels per kept pixel, tile {tile} = "
      f"{count * tile**2 / (Y * X):.2f}")
print(f"direct image: largest intensity = {direct.max():.4f}")
for x in (63, 64):
    print(f"row 90, column {x}: stitched {stitched[90, x]:.6f}, "
          f"direct {direct[90, x]:.6f}")

# Borders that are too narrow
for border in (R - 1, R // 2, 0):
    wrong = gap(tiled_image(transfer, border)[0], direct)
    assert wrong > 1e-6
    print(f"border {border} pixels: max intensity error = {wrong:.2e}")

# Blurring each tile before cropping needs an additional border;
# blurring the stitched image does not
B = int(4 * blur_nm / pixel + 0.5)


def blur(image):
    return gaussian_filter(image, blur_nm / pixel, truncate=4.0)


inside = (slice(B, -B), slice(B, -B))
blurred = blur(direct)[inside]
good = gap(tiled_image(transfer, R + B, blur)[0][inside], blurred)
bad = gap(tiled_image(transfer, R, blur)[0][inside], blurred)
assert good < 1e-12 and bad > 1e-7
print(f"blur radius {B} pixels: error with border R+B = {good:.1e}, "
      f"with border R = {bad:.1e}")

# Loss from dropping kernels, with its pointwise bound
abbe_image = full_image(abbe)
loss = abbe_image - direct
clear_pixels = uniform_filter(mask, 2 * R + 1, mode="constant") * (2 * R + 1)**2
bound = singular[kept]**2 * clear_pixels
assert loss.min() > -1e-12 and np.all(loss <= bound + 1e-12)
print(f"dropped kernels: max intensity loss = {loss.max():.4f}, "
      f"largest bound = {bound.max():.4f}")


# Pupil sampled directly on the tile grid: result depends on tile layout
def pupil_transfer(side):
    f = fft.fftfreq(side, pixel)
    smooth = np.sinc(f * pixel)[:, None] * np.sinc(f * pixel)[None, :]
    return np.array([smooth * ((f[:, None] + sy)**2 + (f[None, :] + sx)**2
                               <= cutoff**2) for sy, sx in source]) / np.sqrt(S)


layout = gap(tiled_image(pupil_transfer(tile), R)[0],
             tiled_image(pupil_transfer(150), R)[0])
assert layout > 1e-4
print(f"pupil sampled on tile grid: max change, tile {tile} to 150 = {layout:.4f}")

# Truncation error against all offsets that the finite field can use.
# The trench labelled isolated has a large pad 500 nm to its side at the measured row.
untruncated = full_image(all_kernels / np.sqrt(S))
base_widths = widths(untruncated)
print(f"threshold = {threshold}; untruncated widths: dense {base_widths[0]:.2f} nm,"
      f" isolated {base_widths[1]:.2f} nm")
rms = {}
for radius in (16, 32, 64, 128):
    image = abbe_image if radius == R else full_image(cropped(radius))
    rms[radius] = np.sqrt(np.mean((image - untruncated)**2))
    change = widths(image) - base_widths
    clear = intensity(cropped(radius).sum(axis=(1, 2))).sum()
    print(f"radius {radius * pixel:.0f} nm: max dI {gap(image, untruncated):.4f}, "
          f"rms {rms[radius]:.5f}, clear field {clear:.4f}, "
          f"dwidth {change[0]:+.2f}, {change[1]:+.2f} nm")
assert rms[128] < rms[16]
change = widths(stitched) - base_widths
print(f"stitched, {kept} kernels: dwidth dense {change[0]:+.2f} nm, "
      f"isolated {change[1]:+.2f} nm")

# Absolute kernel integral grows as the square root of the radius
centre = int(np.argmin((source**2).sum(axis=1)))
distance = np.hypot(np.arange(-Y + 1, Y)[:, None], np.arange(-X + 1, X)[None, :])
size = np.abs(all_kernels[centre])
near, far = (size[distance <= radius].sum() for radius in (40, 160))
predicted = 4 / np.pi * np.sqrt(2 / np.pi) * (
    np.sqrt(2 * np.pi * cutoff * 160 * pixel)
    - np.sqrt(2 * np.pi * cutoff * 40 * pixel))
assert abs((far - near) / predicted - 1) < 0.05  # asymptotic law, finite cells
print(f"sum |kernel| within 800 nm = {near:.3f}, within 3200 nm = {far:.3f}; "
      f"growth {far - near:.3f}, asymptotic law {predicted:.3f}")

# Neglected effects, each compared with the same pupil-grid baseline.
# The opaque edge strip is not resolved: whole edge pixels are dimmed instead,
# which overstates the narrowing. Moving the edges themselves by 4 nm narrows
# the dense and isolated trenches by about 8.6 and 8.1 nm with the 29-point source.
# The vector model leaves out the radiometric amplitude factor; including it
# raises the widening to about 2.1 nm for both trenches.
baseline = pupil_image(mask, source)
grid_error = gap(baseline, untruncated)
assert grid_error < 0.03  # periodic grid turns the pupil rim into a staircase
print(f"pupil-grid baseline (edge strip below dims whole edge pixels): max difference from untruncated = {grid_error:.4f}")
dark_sides = sum(1 - np.roll(mask, shift, axis)
                 for shift in (-1, 1) for axis in (0, 1))
trimmed = mask * (1 - edge_strip / pixel * dark_sides)
fine = disc_source(6)
effects = {
    f"vector, resist index {resist_index}": pupil_image(mask, source, vector=True),
    f"focus error {focus_error:.0f} nm": pupil_image(mask, source, focus_error),
    f"resist blur {blur_nm:.0f} nm": blur(baseline),
    f"opaque edge strip {edge_strip:.0f} nm": pupil_image(trimmed, source),
    f"source with {len(fine)} points": pupil_image(mask, fine)}
for name, image in effects.items():
    change = widths(image) - widths(baseline)
    print(f"{name}: max dI {gap(image, baseline):.4f}, "
          f"dwidth dense {change[0]:+.2f} nm, isolated {change[1]:+.2f} nm")
print("all tests passed")
```

Output:

```
1-D line: [1 0 2 1 3 0 1 2 0 1 1 2 0 3 1 0]  taps: [1 2 3 2 1]
1-D tile (line entries 4 to 11): [3 0 1 2 0 1 1 2]
1-D linear result on tile:   [14 11 10  9  8  9  9 12]
1-D circular result on tile: [15 12 10  9  8  9 12 15]
wavelength 193 nm, NA 0.85, filling 0.6, source points 29
wavelength/NA = 227.1 nm; pixel = 20 nm
field = 220 x 180 pixels = 4.4 x 3.6 um
kernel radius R = 32 pixels = 640 nm; kept kernels = 12
kernel cell-integral error / peak = 1.9e-08
kernel energy share kept = 0.96923
first four squared singular values / their total: [0.6844 0.0986 0.0986 0.0189]
tile 128: core 64 pixels, 12 tiles, max |stitched - direct| = 2.2e-15
tile 150: core 86 pixels, 9 tiles, max |stitched - direct| = 2.4e-15
computed pixels per kept pixel, tile 128 = 4.96
direct image: largest intensity = 1.1681
row 90, column 63: stitched 0.128644, direct 0.128644
row 90, column 64: stitched 0.059473, direct 0.059473
border 31 pixels: max intensity error = 7.17e-04
border 16 pixels: max intensity error = 9.64e-03
border 0 pixels: max intensity error = 4.76e-01
blur radius 4 pixels: error with border R+B = 1.8e-15, with border R = 2.8e-04
dropped kernels: max intensity loss = 0.0048, largest bound = 0.1536
pupil sampled on tile grid: max change, tile 128 to 150 = 0.0660
threshold = 0.3; untruncated widths: dense 127.46 nm, isolated 127.06 nm
radius 320 nm: max dI 0.0416, rms 0.00605, clear field 0.9740, dwidth +0.14, -0.85 nm
radius 640 nm: max dI 0.0414, rms 0.00461, clear field 1.0093, dwidth +1.63, -0.27 nm
radius 1280 nm: max dI 0.0157, rms 0.00191, clear field 1.0118, dwidth +0.13, +0.19 nm
radius 2560 nm: max dI 0.0064, rms 0.00058, clear field 0.9980, dwidth +0.02, +0.02 nm
stitched, 12 kernels: dwidth dense +0.70 nm, isolated -0.35 nm
sum |kernel| within 800 nm = 4.188, within 3200 nm = 8.882; growth 4.693, asymptotic law 4.780
pupil-grid baseline (edge strip below dims whole edge pixels): max difference from untruncated = 0.0084
vector, resist index 1.7: max dI 0.0425, dwidth dense +1.25 nm, isolated +1.43 nm
focus error 50 nm: max dI 0.0377, dwidth dense +0.46 nm, isolated -0.89 nm
resist blur 20 nm: max dI 0.0911, dwidth dense +2.70 nm, isolated +3.03 nm
opaque edge strip 4 nm: max dI 0.1025, dwidth dense -9.54 nm, isolated -8.78 nm
source with 113 points: max dI 0.0344, dwidth dense +2.16 nm, isolated -0.05 nm
all tests passed
```
